# Why the forbidden 200 reflection of silicon appears along [011]: verification in Python

```python
# Result under test: in silicon the 200 reflection has zero structure factor,
# yet it gains intensity along [011] because (1,1,-1) + (1,-1,1) = (2,0,0).
# Symbols: a lattice parameter (nm); g = (h,k,l)/a; U_g = 2 gamma m0 e V_g/h^2
# (nm^-2); lam electron wavelength (nm); s_g deviation from the Ewald sphere
# (1/nm); xi_g = 1/(lam |U_g|) extinction distance (nm); t thickness (nm).
# Beam equation: dphi_g/dz = 2 pi i s_g phi_g + i pi lam sum_h U_(g-h) phi_h.
import numpy as np
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid
from scipy.linalg import expm
from pyscf import gto, scf

pi = np.pi
a = 0.543            # nm, rough
B = 0.005            # nm^2, rough Debye-Waller parameter
volts = 200e3
t_ex = 20.0          # nm
Z = 14
rest = sc.m_e * sc.c**2 / sc.e
gamma = 1 + volts / rest
lam = 1e9 * sc.h / np.sqrt(2*sc.m_e*sc.e*volts*(1 + volts/(2*rest)))

# ---- free silicon atom: angle-averaged Hartree-Fock density ----
mol = gto.M(atom='Si 0 0 0', basis='cc-pvtz', spin=2, verbose=0)
mf = scf.UHF(mol)
mf.kernel()
assert mf.converged
dm = mf.make_rdm1()
dm = dm[0] + dm[1]
log_r = np.linspace(np.log(1e-5), np.log(25.0), 1201)
r = np.exp(log_r)                                  # bohr
step = log_r[1] - log_r[0]
ct, wt = np.polynomial.legendre.leggauss(6)
density = np.zeros_like(r)
for c_th, w_th in zip(ct, wt):
    for az in 2*pi*(np.arange(10) + 0.5)/10:
        st = np.sqrt(1 - c_th**2)
        unit = np.array([st*np.cos(az), st*np.sin(az), c_th])
        ao = mol.eval_gto('GTOval_sph', r[:, None]*unit)
        density += w_th/20 * np.sum((ao @ dm)*ao, axis=1)
shell = 4*pi*r**3*density                          # electrons per unit log r
assert abs(np.sum(shell)*step - Z) < 1e-3

r_nm = r * sc.physical_constants['Bohr radius'][0]*1e9
n_max = 3100
n_index = np.arange(n_max + 1)                     # h^2 + k^2 + l^2
g_len = np.sqrt(n_index)/a
f_x = np.array([np.sum(shell*np.sinc(2*g*r_nm))*step for g in g_len])
e_eps = sc.e/sc.epsilon_0*1e9                      # V nm
v_atom = np.zeros(n_max + 1)                       # V nm^3
v_atom[1:] = e_eps*(Z - f_x[1:])/(4*pi**2*g_len[1:]**2)

# Direct transform of the electrostatic potential, for two reflections
inside = cumulative_trapezoid(shell, log_r, initial=0)
outer = cumulative_trapezoid(shell/r_nm, log_r, initial=0)
potential = e_eps/(4*pi)*((Z - inside)/r_nm - (outer[-1] - outer))
for n in (3, 8):
    direct = np.sum(4*pi*r_nm**3*potential*np.sinc(2*g_len[n]*r_nm))*step
    assert abs(direct/v_atom[n] - 1) < 2e-3

to_U = 2*gamma*sc.m_e*sc.e/sc.h**2*1e-18           # nm^-2 per volt
atom_U = to_U*v_atom/a**3*np.exp(-B*g_len**2/4)


def structure_sum(h, k, l):
    same = ((h - k) % 2 == 0) & ((h - l) % 2 == 0)
    return np.where(same, 8*np.cos(pi*(h + k + l)/4), 0.0)


def U(h, k, l, scale111=1.0):
    h, k, l = np.asarray(h), np.asarray(k), np.asarray(l)
    n = h*h + k*k + l*l
    return structure_sum(h, k, l)*atom_U[n]*np.where(n == 3, scale111, 1.0)


# ---- structure factors from explicit atom positions ----
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
atoms = np.vstack([fcc + 1/8, fcc - 1/8])
for h in range(-4, 5):
    for k in range(-4, 5):
        for l in range(-4, 5):
            explicit = np.sum(np.exp(-2j*pi*(atoms @ np.array([h, k, l]))))
            assert abs(explicit - structure_sum(h, k, l)) < 1e-10
bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])/8
bond_sites = (fcc[:, None, :] + bonds[None, :, :]).reshape(-1, 3)
bond200 = abs(np.sum(np.exp(-2j*pi*bond_sites @ np.array([2, 0, 0]))))
bond222 = abs(np.sum(np.exp(-2j*pi*bond_sites @ np.array([2, 2, 2]))))
assert bond200 < 1e-10 and bond222 > 1


# ---- many-beam solution ----
def beams011(nmax):
    m = int(np.sqrt(nmax)) + 1
    found = [(h, k, -k) for h in range(-m, m+1) for k in range(-m, m+1)
             if (h - k) % 2 == 0 and h*h + 2*k*k <= nmax]
    return np.array(sorted(found, key=lambda q: q[0]**2 + 2*q[1]**2))


def solve(G, times, centre=(0, 0, 0), scale111=1.0):
    # centre: centre of the Laue circle in units of 1/a; first beam is 000
    dev = lam/(2*a*a)*(-np.sum(G*G, axis=1) + 2*G @ np.array(centre))
    D = G[:, None, :] - G[None, :, :]
    A = pi*lam*U(D[..., 0], D[..., 1], D[..., 2], scale111)
    A = A + np.diag(2*pi*dev)
    w, vec = np.linalg.eigh(A)
    times = np.atleast_1d(times)
    return vec @ (np.exp(1j*np.outer(w, times))*vec[0][:, None])


def where(G, q):
    return int(np.flatnonzero(np.all(G == np.array(q), axis=1))[0])


G = beams011(300)
i200, i111 = where(G, (2, 0, 0)), where(G, (1, 1, -1))
i022, i400 = where(G, (0, 2, -2)), where(G, (4, 0, 0))
times = np.array([5., 10., 20., 40., 60.])
I = np.abs(solve(G, times))**2
assert np.allclose(I.sum(axis=0), 1)
I_ex = I[i200, 2]

# Independent real-space multislice solution
N, dz = 64, 0.1
idx = np.rint(np.fft.fftfreq(N)*N).astype(int)
H, K = np.meshgrid(idx, idx, indexing='ij')
real_U = np.real(np.fft.ifft2(U(H, K, -K)))*N*N
phase = np.exp(1j*pi*lam*real_U*dz)
half = np.exp(-1j*pi*lam*(H*H + 2*K*K)/a**2*dz/2)
wave = np.zeros((N, N), complex)
wave[0, 0] = 1
for _ in range(int(round(t_ex/dz))):
    wave = half*np.fft.fft2(phase*np.fft.ifft2(half*wave))
I_slice = abs(wave[2, 0])**2
assert abs(I_slice/I_ex - 1) < 0.03


# ---- two-step scattering amplitude ----
def two_step(R, dev, t):
    b = 2*pi*(-lam*4/(2*a*a))
    x = 2*pi*dev
    x = np.where(np.abs(x) < 1e-12, 1.0, x)        # only 000, weight zero

    def integral(y):
        safe = np.where(np.abs(y) < 1e-12, 1.0, y)
        return np.where(np.abs(y) < 1e-12, t, (np.exp(1j*safe*t)-1)/(1j*safe))
    kernel = np.exp(1j*b*t)/(1j*x)*(integral(x - b) - integral(np.array(-b)))
    prod = U(R[:, 0], R[:, 1], R[:, 2])*U(2-R[:, 0], -R[:, 1], -R[:, 2])
    return -(pi*lam)**2*np.sum(prod*kernel)


thin = 0.02
dev0 = -lam*np.sum(G*G, axis=1)/(2*a*a)
full_thin = solve(G, thin)[i200, 0]
assert abs(two_step(G, dev0, thin)/full_thin - 1) < 0.02
products = U(G[:, 0], G[:, 1], G[:, 2])*U(2-G[:, 0], -G[:, 1], -G[:, 2])
route_sum = products.sum()
thin_law = -(pi*lam*thin)**2/2*route_sum
assert abs(thin_law/full_thin - 1) < 0.02
U111, U022 = float(U(1, 1, -1)), float(U(0, 2, -2))
U311, U400 = float(U(3, -1, 1)), float(U(4, 0, 0))
pair = 2*U111**2
cross311 = 4*U111*U311
assert cross311 < 0 and 0 < route_sum/pair < 1

# Gaussian columns: all routes together measure only column overlap
w = 0.06                                           # units of a
m = np.arange(-30, 31)
hh, kk = np.meshgrid(m, m, indexing='ij')


def gauss_V(h, k):
    size = 2*pi*w*w*np.exp(-2*pi**2*w*w*(h*h + 2*k*k))*np.sqrt(2)
    return np.where((h - k) % 2 == 0, 4*np.cos(pi*h/4), 0)*size


gauss_sum = np.sum(gauss_V(hh, kk)*gauss_V(2 - hh, -kk))
overlap = np.sqrt(2)*4*np.exp(-(1/4)**2/(4*w*w))*pi*w*w*np.exp(-4*pi**2*w*w)
assert abs(gauss_sum/overlap - 1) < 2e-3
gauss_ratio = gauss_sum/(2*float(gauss_V(1, 1))**2)

# ---- four beams: closed forms ----
G4 = np.array([[0, 0, 0], [1, 1, -1], [1, -1, 1], [2, 0, 0]])
p = pi*lam*U111
Q = pi*lam*U022 - 2*pi*lam/(2*a*a)
Gam = np.sqrt(4*p*p + Q*Q/4)
tt = np.linspace(1, 90, 30)
closed = (np.exp(1j*Q*tt/2)*(np.cos(Gam*tt)
          - 1j*Q/(2*Gam)*np.sin(Gam*tt)) - 1)/2
assert np.allclose(closed, solve(G4, tt, (1, 0, 0))[3], atol=1e-10)
ideal = p*np.array([[0, 1, 1, 0], [1, 0, 0, 1], [1, 0, 0, 1], [0, 1, 1, 0]])
for t in (10., 33., 70.):
    assert abs(abs(expm(1j*ideal*t)[3, 0])**2 - np.sin(p*t)**4) < 1e-10
ideal_ex = np.sin(p*t_ex)**4
four_zone = abs(solve(G4, t_ex)[3, 0])**2
four_tilt = abs(solve(G4, t_ex, (1, 0, 0))[3, 0])**2
full_tilt = abs(solve(G, t_ex, (1, 0, 0))[i200, 0])**2

# ---- causal controls ----
even = G[G[:, 0] % 2 == 0]
I_even = abs(solve(even, t_ex)[where(even, (2, 0, 0)), 0])**2
row = G[G[:, 1] == 0]
I_row = abs(solve(row, t_ex)[where(row, (2, 0, 0)), 0])**2
G001 = np.array(sorted([(h, k, 0) for h in range(-12, 13, 2)
                        for k in range(-12, 13, 2)],
                       key=lambda q: q[0]**2 + q[1]**2))
I_001 = abs(solve(G001, t_ex)[where(G001, (2, 0, 0)), 0])**2
assert max(I_even, I_row, I_001) < 1e-20
bridge = np.all(G == [1, 1, -1], axis=1) | np.all(G == [1, -1, 1], axis=1)
cut = G[~bridge]
I_cut = abs(solve(cut, t_ex)[where(cut, (2, 0, 0)), 0])**2
sweep = np.arange(1., 61.)
mean_zone = np.mean(np.abs(solve(G, sweep)[i200])**2)
big = beams011(450)
off = 6.3
mean_off = np.mean(np.abs(solve(big, sweep, (0, off, -off))
                          [where(big, (2, 0, 0))])**2)
off_angle = 1e3*lam*off*np.sqrt(2)/a
assert mean_off < 0.3*mean_zone

# ---- partial estimates and sensitivity tests ----
m = 34
holz = np.array([(h, k, L-k) for L in (-2, 2) for h in range(-m, m+1)
                 for k in range(-m, m+1) if (h - k) % 2 == 0
                 and h*h + k*k + (L-k)**2 <= 1200])
dev_h = (-(holz[:, 1] + holz[:, 2])/(np.sqrt(2)*a)
         - lam*np.sum(holz**2, axis=1)/(2*a*a))
I_holz = abs(two_step(holz, dev_h, t_ex))**2
assert I_holz < 0.1*I_ex
I_bond = abs(solve(G, t_ex, scale111=1.03)[i200, 0])**2
I_mis = abs(solve(G, t_ex, (0.002*a/lam, 0, 0))[i200, 0])**2
mfp = 150.0                                        # nm, rough
loss = 1 - np.exp(-t_ex/mfp)

print(f"Accelerating voltage: {volts/1e3:.0f} kV")
print(f"Electron wavelength: {lam*1e3:.4f} pm")
print(f"Relativistic mass factor: {gamma:.4f}")
print(f"Lattice parameter (rough): {a:.3f} nm")
print(f"Debye-Waller B (rough): {B:.3f} nm^2")
print(f"Example thickness: {t_ex:.0f} nm")
print(f"Hartree-Fock energy of Si atom: {mf.e_tot:.4f} hartree")
print(f"X-ray form factor at 111: {f_x[3]:.3f} electrons")
for name, val in (("111", U111), ("022", U022), ("311", U311), ("400", U400)):
    print(f"V_{name}: {val/to_U:.3f} V; xi_{name}: {1/(lam*abs(val)):.1f} nm")
print(f"Bond-charge sum, 200: {bond200:.1f}; 222: {bond222:.1f}")
print(f"Deviation s_111 on zone axis: {-3*lam/(2*a*a):.5f} 1/nm")
print(f"Deviation s_200 on zone axis: {-4*lam/(2*a*a):.5f} 1/nm")
print(f"Dumbbell spacing a/4: {a/4:.4f} nm")
print("Thin-crystal route weights, relative to the 111+111 pair:")
print(f"  111 with 311 routes: {cross311/pair:.3f}")
print(f"  all routes together: {route_sum/pair:.3f}")
print(f"  intensity factor: {(route_sum/pair)**2:.4f}")
print(f"Gaussian columns, width {w:.2f} a: all/pair = {gauss_ratio:.4f}")
print("Zone-axis intensities, fraction of incident beam:")
print("  t(nm)   000     one111  one022  400      200")
for j, t in enumerate(times):
    print(f"  {t:4.0f}  {I[0,j]:.4f}  {I[i111,j]:.4f}  {I[i022,j]:.4f}"
          f"  {I[i400,j]:.5f}  {I[i200,j]:.6f}")
print(f"Number of beams: {len(G)}")
print(f"I200 at {t_ex:.0f} nm, multislice: {I_slice:.6f}")
print(f"I200 ideal four-beam sin^4: {ideal_ex:.4f}")
print(f"I200 four-beam, zone axis: {four_zone:.4f}")
print(f"I200 four-beam, 200 Bragg tilt: {four_tilt:.4f}")
print(f"I200 many-beam, 200 Bragg tilt: {full_tilt:.6f}")
print(f"200 Bragg tilt from zone axis: {1e3*lam/a:.2f} mrad")
print(f"I200 without odd-index beams: {I_even:.1e}")
print(f"I200 with h00 row only: {I_row:.1e}")
print(f"I200 along [001], zero-order zone: {I_001:.1e}")
print(f"I200 without the two bridging 111 beams: {I_cut:.6f}")
print(f"Mean I200 over 1-60 nm, zone axis: {mean_zone:.6f}")
print(f"Mean I200 tilted {off_angle:.1f} mrad, row kept: {mean_off:.2e}")
print("Partial estimates and sensitivity tests at the example thickness:")
print(f"  I200 by two-step routes through the nearest higher layers only: {I_holz:.2e}")
print(f"  I200 with 111 potential raised 3% (test only; bonding lowers this potential): {I_bond:.6f}")
print(f"  I200 with 2 mrad tilt toward 200: {I_mis:.6f}")
print(f"  inelastic mean free path (rough): {mfp:.0f} nm")
print(f"  inelastic loss: {100*loss:.1f} %")
print("ALL CHECKS PASSED")
```

Printed output:

```
Accelerating voltage: 200 kV
Electron wavelength: 2.5079 pm
Relativistic mass factor: 1.3914
Lattice parameter (rough): 0.543 nm
Debye-Waller B (rough): 0.005 nm^2
Example thickness: 20 nm
Hartree-Fock energy of Si atom: -288.8564 hartree
X-ray form factor at 111: 10.547 electrons
V_111: 5.426 V; xi_111: 79.4 nm
V_022: 4.321 V; xi_022: 99.8 nm
V_311: -2.420 V; xi_311: 178.1 nm
V_400: -2.561 V; xi_400: 168.3 nm
Bond-charge sum, 200: 0.0; 222: 16.0
Deviation s_111 on zone axis: -0.01276 1/nm
Deviation s_200 on zone axis: -0.01701 1/nm
Dumbbell spacing a/4: 0.1358 nm
Thin-crystal route weights, relative to the 111+111 pair:
  111 with 311 routes: -0.892
  all routes together: 0.264
  intensity factor: 0.0698
Gaussian columns, width 0.06 a: all/pair = 0.0676
Zone-axis intensities, fraction of incident beam:
  t(nm)   000     one111  one022  400      200
     5  0.7104  0.0383  0.0266  0.00810  0.000098
    10  0.1948  0.1210  0.0806  0.01203  0.001481
    20  0.3924  0.1088  0.0348  0.00641  0.022854
    40  0.0316  0.1283  0.0596  0.01659  0.078183
    60  0.4521  0.0092  0.0440  0.01274  0.123567
Number of beams: 337
I200 at 20 nm, multislice: 0.022852
I200 ideal four-beam sin^4: 0.2556
I200 four-beam, zone axis: 0.2090
I200 four-beam, 200 Bragg tilt: 0.2555
I200 many-beam, 200 Bragg tilt: 0.005716
200 Bragg tilt from zone axis: 4.62 mrad
I200 without odd-index beams: 1.2e-30
I200 with h00 row only: 2.7e-32
I200 along [001], zero-order zone: 1.3e-30
I200 without the two bridging 111 beams: 0.106237
Mean I200 over 1-60 nm, zone axis: 0.055928
Mean I200 tilted 41.2 mrad, row kept: 1.21e-03
Partial estimates and sensitivity tests at the example thickness:
  I200 by two-step routes through the nearest higher layers only: 4.48e-11
  I200 with 111 potential raised 3% (test only; bonding lowers this potential): 0.024216
  I200 with 2 mrad tilt toward 200: 0.006128
  inelastic mean free path (rough): 150 nm
  inelastic loss: 12.5 %
ALL CHECKS PASSED
```
